# Shear strain and silicon's conduction minimum near X: verification in Python

```python
"""Shear strain and the conduction minimum of silicon near the X point.

Result under test, for the two-band Hamiltonian
  H = [hbar^2 kz^2/(2 ml) + hbar^2 (kx^2+ky^2)/(2 mt)] * 1
      + (hbar^2 k0 kz/ml) sigma_z + (delta - hbar^2 kx ky/M) sigma_x :
with E0 = hbar^2 k0^2/ml and M > mt, the minima reach X at |delta| = E0.
Before that the energy shift is exactly -delta^2/(2 E0); afterwards the
shift is E0/2 - |delta|.

kz is measured from X; k0 is the unstrained distance of the minimum from X;
ml, mt are the longitudinal and transverse masses; M sets the kx*ky coupling;
delta = 2*Xi_shear*eps_xy, where eps_xy is the tensor shear strain.
Energies are in eV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline, PchipInterpolator
from scipy.optimize import brentq, minimize_scalar

HB2 = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m0, eV nm^2
RYDBERG = const.physical_constants[
    "Rydberg constant times hc in eV"][0]

# Rough typical silicon parameters
lattice = 0.543
ml, mt = 0.92, 0.19
M_coupling = 1 / (1 / mt - 1)
xi_shear = 7.0
xi_uniaxial = 9.0
c11, c12, c44 = 166.0, 64.0, 80.0
temperature = 300.0
strain = 0.005

K_unit = 2 * np.pi / lattice
k0 = 0.15 * K_unit
E0 = HB2 * k0**2 / ml


def lowest(kx, ky, kz, delta, M=M_coupling):
    """Lower eigenvalue obtained by diagonalizing the 2x2 matrix."""
    kx, ky, kz = np.broadcast_arrays(kx, ky, kz)
    scalar = HB2 * (kz**2 / (2 * ml) + (kx**2 + ky**2) / (2 * mt))
    linear = HB2 * k0 * kz / ml
    coupling = delta - HB2 * kx * ky / M
    H = np.empty(kz.shape + (2, 2))
    H[..., 0, 0] = scalar + linear
    H[..., 1, 1] = scalar - linear
    H[..., 0, 1] = coupling
    H[..., 1, 0] = coupling
    return np.linalg.eigvalsh(H)[..., 0]


def axis_minimum(delta):
    """Numerical minimum on the positive half of the axis."""
    found = minimize_scalar(
        lambda q: float(lowest(0.0, 0.0, q * k0, delta)),
        bounds=(0.0, 2.0), method="bounded",
        options={"xatol": 1e-9, "maxiter": 500})
    return found.x, found.fun


def predicted_minimum(delta):
    eta = abs(delta) / E0
    if eta < 1:
        return np.sqrt(1 - eta**2), -E0 / 2 - delta**2 / (2 * E0)
    return 0.0, -abs(delta)


# Position and energy: numerical search against the derived result
for eta in (0.0, 0.2, -0.6, 0.8, 0.95, 1.05, 1.5):
    q_num, e_num = axis_minimum(eta * E0)
    q_formula, e_formula = predicted_minimum(eta * E0)
    assert abs(q_num - q_formula) < 1e-4
    assert abs(e_num - e_formula) < 1e-8

# Critical coupling: along kz, X changes from a local maximum to a minimum.
# The finite step displaces the root by a relative amount of order step^2.
step = 0.01 * k0
critical_numeric = brentq(
    lambda d: float(lowest(0.0, 0.0, step, d)
                    - lowest(0.0, 0.0, 0.0, d)),
    0.2 * E0, 3.0 * E0, xtol=1e-13)
assert abs(critical_numeric / E0 - 1) < 1e-4

# Transverse directions: the lowest grid point must lie on the axis
side = np.linspace(-2 * k0, 2 * k0, 41)
KX, KY, KZ = np.meshgrid(side, side, side, indexing="ij")
for eta in (0.28, -0.7, 1.0, 1.4):
    energies = lowest(KX, KY, KZ, eta * E0)
    place = np.unravel_index(np.argmin(energies), energies.shape)
    assert abs(side[place[0]]) < 1e-10
    assert abs(side[place[1]]) < 1e-10
    assert energies.min() >= predicted_minimum(eta * E0)[1] - 1e-10

# With M < mt the energy must keep falling at large transverse k
far = np.array([5.0, 10.0, 20.0]) * k0
falling = lowest(far, -far, 0.0, 0.3 * E0, M=0.5 * mt)
assert np.all(np.diff(falling) < 0) and falling[-1] < -100 * E0

# Worked example
delta = 2 * xi_shear * strain
eta = delta / E0
q_min, e_min = axis_minimum(delta)
e_unstrained = axis_minimum(0.0)[1]
shift = e_min - e_unstrained
frozen_shift = float(lowest(0.0, 0.0, k0, delta)
                     - lowest(0.0, 0.0, k0, 0.0))
assert frozen_shift > shift
relaxation = shift - frozen_shift

k_min = q_min * k0
curvature = float(lowest(0.0, 0.0, k_min + step, delta)
                  - 2 * lowest(0.0, 0.0, k_min, delta)
                  + lowest(0.0, 0.0, k_min - step, delta)) / step**2
mass_strained = HB2 / curvature
assert abs(mass_strained * (1 - eta**2) / ml - 1) < 1e-3
barrier = float(lowest(0.0, 0.0, 0.0, delta)) - e_min
assert abs(barrier - E0 * (1 - eta)**2 / 2) < 1e-8
barrier_unstrained = float(lowest(0.0, 0.0, 0.0, 0.0)) - e_unstrained
critical_strain = critical_numeric / (2 * xi_shear)

# Empirical pseudopotential for silicon, with rough local form factors.
# Wavevectors are in units of 2*pi/lattice; form factors are in rydberg.
form_factor = PchipInterpolator([3.0, 8.0, 11.0, 16.0],
                                [-0.21, 0.04, 0.08, 0.0])
X_point = np.array([0.0, 0.0, 1.0])
G = np.array([(h, k, l) for h in range(-6, 7)
              for k in range(-6, 7) for l in range(-6, 7)
              if h % 2 == k % 2 == l % 2
              and h*h + k*k + (l + 1)**2 <= 24])
G_difference = G[:, None, :] - G[None, :, :]
structure = np.cos(np.pi * G_difference.sum(axis=2) / 4)


def crystal_bands(k, strain_tensor):
    """Fifth and sixth bands; atoms follow the homogeneous strain."""
    deform = np.linalg.inv(np.eye(3) + strain_tensor)
    q2 = np.sum((G_difference @ deform)**2, axis=2)
    potential = np.where(q2 < 16.0, form_factor(q2), 0.0)
    potential = potential * structure * RYDBERG
    np.fill_diagonal(potential, 0.0)
    kinetic = HB2 * K_unit**2 / 2 * np.sum(((k + G) @ deform)**2, axis=1)
    return np.linalg.eigvalsh(potential + np.diag(kinetic))[4:6]


def X_splitting(strain_tensor):
    return float(np.diff(crystal_bands(X_point, strain_tensor))[0])


def shear_tensor(value):
    tensor = np.zeros((3, 3))
    tensor[0, 1] = tensor[1, 0] = value
    return tensor


tetragonal_split = X_splitting(np.diag([-0.002, -0.002, 0.004]))
split_1 = X_splitting(shear_tensor(0.001))
split_2 = X_splitting(shear_tensor(0.002))
assert X_splitting(np.zeros((3, 3))) < 1e-8
assert tetragonal_split < 1e-8
assert split_1 > 1e-5
assert abs(split_2 / split_1 - 2) < 0.04

# Use the calculated band shapes, but keep the shear coupling constant
kappa = np.linspace(0.0, 0.3, 61)
bands = np.array([crystal_bands(X_point - np.array([0, 0, x]),
                                np.zeros((3, 3))) for x in kappa])
lower_band = CubicSpline(kappa, bands[:, 0])
fine = np.linspace(0.0, 0.3, 1201)
mean_band = CubicSpline(kappa, bands.mean(axis=1))(fine)
half_split = CubicSpline(kappa, np.diff(bands, axis=1)[:, 0] / 2)(fine)
crystal_search = minimize_scalar(lower_band, bounds=(0.0, 0.3),
                                 method="bounded")
kappa_min = crystal_search.x
assert 0.03 < kappa_min < 0.29
crystal_mass = HB2 * K_unit**2 / float(lower_band(kappa_min, 2))
crystal_E0 = HB2 * (kappa_min * K_unit)**2 / crystal_mass
crystal_split = float(np.diff(
    crystal_bands(X_point - np.array([0, 0, kappa_min]),
                  np.zeros((3, 3))))[0])
trial = np.arange(0.01, 2.0, 0.001)
at_X = np.array([np.argmin(mean_band - np.hypot(half_split, d)) == 0
                 for d in trial])
assert at_X.any() and not at_X[0]
crystal_critical = trial[np.argmax(at_X)]
crystal_shift = (np.min(mean_band - np.hypot(half_split, delta))
                 - np.min(mean_band - np.abs(half_split)))

# Diagonal strain accompanying the same shear under [110] tension
stress = 4 * c44 * strain
stiffness = np.array([[c11, c12, c12],
                      [c12, c11, c12],
                      [c12, c12, c11]])
diagonal = np.linalg.solve(stiffness, [stress / 2, stress / 2, 0.0])
valley_shift = xi_uniaxial * (diagonal[2] - diagonal[0])
thermal = const.k * temperature / const.e
second_order = 2 * xi_shear * strain**2
second_order_critical = 2 * xi_shear * critical_strain**2

print("INPUTS (rough typical silicon values)")
print(f"lattice constant = {lattice:.3f} nm")
print(f"k0 = {k0:.4f} 1/nm = {k0/K_unit:.2f} (2 pi/a)")
print(f"ml = {ml:.2f} m0; mt = {mt:.2f} m0")
print(f"M = {M_coupling:.4f} m0")
print(f"shear deformation potential Xi' = {xi_shear:.1f} eV")
print(f"uniaxial deformation potential = {xi_uniaxial:.1f} eV")
print(f"C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"chosen tensor shear = {100*strain:.2f} %")
print("CRITICAL POINT")
print(f"hbar^2/m0 = {HB2:.6f} eV nm^2")
print(f"E0 from formula = {E0:.5f} eV")
print(f"critical coupling, numerical = {critical_numeric:.5f} eV")
print(f"critical tensor shear = {100*critical_strain:.3f} %")
print(f"critical [110] stress = {4*c44*critical_strain:.2f} GPa")
print("WORKED EXAMPLE")
print(f"delta = {1000*delta:.2f} meV; delta/E0 = {eta:.4f}")
print(f"minimum position = {q_min:.5f} k0 = {k_min:.4f} 1/nm")
print(f"energy shift, numerical = {1000*shift:.3f} meV")
print(f"energy shift, formula = {-1000*delta**2/(2*E0):.3f} meV")
print(f"shift with k fixed at k0 = {1000*frozen_shift:.3f} meV")
print(f"extra shift from motion = {1000*relaxation:.3f} meV")
print(f"longitudinal mass = {mass_strained:.4f} m0")
print(f"barrier at X, unstrained = {1000*barrier_unstrained:.2f} meV")
print(f"barrier at X, strained = {1000*barrier:.2f} meV")
print("NUMERICAL MINIMA: shear %, position/k0, shift meV")
for value in (0.0, 0.005, 0.010, 0.015, 0.020, 0.025):
    position, energy = axis_minimum(2 * xi_shear * value)
    print(f"{100*value:.1f}  {position:.4f}  "
          f"{1000*(energy-e_unstrained):.2f}")
print("PSEUDOPOTENTIAL CHECK")
print(f"plane waves = {len(G)}")
print(f"X splitting, 0.1 % shear = {1000*split_1:.4f} meV")
print(f"X splitting, 0.2 % shear = {1000*split_2:.4f} meV")
print(f"X splitting, tetragonal < 1e-5 meV: {tetragonal_split < 1e-8}")
print(f"distance of minimum from X = {kappa_min:.4f} (2 pi/a)")
print(f"longitudinal mass = {crystal_mass:.3f} m0")
print(f"band splitting at minimum = {crystal_split:.4f} eV")
print(f"E0 from its k0 and mass = {crystal_E0:.4f} eV")
print(f"critical coupling, its bands = {crystal_critical:.3f} eV")
print(f"shift at example delta = {1000*crystal_shift:.2f} meV")
print("OTHER NEGLECTED EFFECTS")
print(f"[110] tension for chosen shear = {stress:.2f} GPa")
print(f"diagonal strain xx, zz = {100*diagonal[0]:.3f}, "
      f"{100*diagonal[2]:.3f} %")
print(f"z valley relative to x valley = {1000*valley_shift:.2f} meV")
print(f"thermal energy at {temperature:.0f} K = {1000*thermal:.2f} meV")
print(f"2 Xi' strain^2, example = {1000*second_order:.2f} meV")
print(f"2 Xi' strain^2, critical = {1000*second_order_critical:.2f} meV")
print("all tests passed")
```

Printed output:

```
INPUTS (rough typical silicon values)
lattice constant = 0.543 nm
k0 = 1.7357 1/nm = 0.15 (2 pi/a)
ml = 0.92 m0; mt = 0.19 m0
M = 0.2346 m0
shear deformation potential Xi' = 7.0 eV
uniaxial deformation potential = 9.0 eV
C11, C12, C44 = 166, 64, 80 GPa
chosen tensor shear = 0.50 %
CRITICAL POINT
hbar^2/m0 = 0.076200 eV nm^2
E0 from formula = 0.24952 eV
critical coupling, numerical = 0.24952 eV
critical tensor shear = 1.782 %
critical [110] stress = 5.70 GPa
WORKED EXAMPLE
delta = 70.00 meV; delta/E0 = 0.2805
minimum position = 0.95984 k0 = 1.6660 1/nm
energy shift, numerical = -9.819 meV
energy shift, formula = -9.819 meV
shift with k fixed at k0 = -9.633 meV
extra shift from motion = -0.186 meV
longitudinal mass = 0.9986 m0
barrier at X, unstrained = 124.76 meV
barrier at X, strained = 64.58 meV
NUMERICAL MINIMA: shear %, position/k0, shift meV
0.0  1.0000  0.00
0.5  0.9598  -9.82
1.0  0.8278  -39.28
1.5  0.5401  -88.37
2.0  0.0000  -155.24
2.5  0.0000  -225.24
PSEUDOPOTENTIAL CHECK
plane waves = 116
X splitting, 0.1 % shear = 23.7508 meV
X splitting, 0.2 % shear = 47.5397 meV
X splitting, tetragonal < 1e-5 meV: True
distance of minimum from X = 0.1462 (2 pi/a)
longitudinal mass = 0.872 m0
band splitting at minimum = 0.5264 eV
E0 from its k0 and mass = 0.2501 eV
critical coupling, its bands = 0.251 eV
shift at example delta = -9.33 meV
OTHER NEGLECTED EFFECTS
[110] tension for chosen shear = 1.60 GPa
diagonal strain xx, zz = 0.443, -0.341 %
z valley relative to x valley = -70.59 meV
thermal energy at 300 K = 25.85 meV
2 Xi' strain^2, example = 0.35 meV
2 Xi' strain^2, critical = 4.45 meV
all tests passed
```
